# Phase separation of attracting vacancies: mean-field, Bethe and exact Ising theory: verification in Python

```python
"""Critical temperature of a lattice gas of vacancies on the square lattice.

Result under test: with H = -J sum n_i n_j over nearest-neighbour pairs,
  mean field  kT/J = 1
  Bethe       kT/J = 1/(2 ln 2)
  exact       kT/J = 1/(2 ln(1 + sqrt 2))
Symbols: n = 0 or 1 is the vacancy number of a site, J > 0 the pair attraction,
T in the functions is kT/J, K = J/(4kT) is the equivalent Ising coupling,
K* is its dual, tanh K* = exp(-2K). J2 is a diagonal attraction in units of J.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar

T_MEAN = 1.0
T_BETHE = 1 / (2 * np.log(2))
T_EXACT = 1 / (2 * np.log(1 + np.sqrt(2)))


def occupations(sites):
    """All 0/1 occupation patterns of the given number of sites."""
    return ((np.arange(2**sites)[:, None] >> np.arange(sites)) & 1).astype(float)


# ---------- all states of a 4 x 4 torus: mean field and partition zeros ----------
torus = occupations(16).reshape(-1, 4, 4)
torus_pairs = (torus * np.roll(torus, 1, 1) + torus * np.roll(torus, 1, 2)).sum((1, 2))
torus_count = torus.sum((1, 2))


def product_energy_entropy(density):
    """Energy/J and entropy/k per site when sites are filled independently."""
    log_p = torus_count * np.log(density) + (16 - torus_count) * np.log(1 - density)
    p = np.exp(log_p)
    return np.array([-(p * torus_pairs).sum(), -(p * log_p).sum()]) / 16


def mean_field_spinodal(density, step=1e-3):
    """kT/J at which the variational free energy loses its convexity."""
    curvature = (product_energy_entropy(density + step)
                 - 2 * product_energy_entropy(density)
                 + product_energy_entropy(density - step))
    return curvature[0] / curvature[1]


mean_numeric = mean_field_spinodal(0.5)
assert abs(mean_numeric - T_MEAN) < 1e-5
for density in (0.1, 0.3, 0.45, 0.7):
    spinodal = mean_field_spinodal(density)
    assert spinodal < mean_numeric
    assert abs(spinodal - 4 * density * (1 - density)) < 1e-3

# zeros in the variable exp((mu + 2J)/kT) must lie on the unit circle
for T in (0.45, 0.7, 1.2):
    coefficients = [np.exp((torus_pairs[torus_count == N] - 2 * N) / T).sum()
                    for N in range(17)]
    assert np.max(np.abs(np.abs(np.roots(coefficients)) - 1)) < 1e-6

# ---------- Bethe: a centre and four outer sites, summed explicitly ----------
cluster = occupations(5)
centre, outer_sum = cluster[:, 0], cluster[:, 1:].sum(1)


def cluster_averages(T, y):
    """Central density, outer density, pair occupancy; y is the outer bias."""
    log_w = (-2 * centre + centre * outer_sum) / T + outer_sum * (y - 0.5 / T)
    w = np.exp(log_w - log_w.max())
    w /= w.sum()
    return (w * centre).sum(), (w * outer_sum).sum() / 4, (w * centre * outer_sum).sum() / 4


def mismatch(T, y):
    inner, outer, _ = cluster_averages(T, y)
    return inner - outer


bethe_numeric = brentq(lambda T: mismatch(T, 1e-3) / 1e-3, 0.5, 1.0)
assert abs(bethe_numeric - T_BETHE) < 1e-5
bias_grid = np.linspace(0.05, 8, 160)
assert all(mismatch(1.03 * T_BETHE, y) < 0 for y in bias_grid)
assert any(mismatch(0.97 * T_BETHE, y) > 0 for y in bias_grid)
# the cavity equation must reproduce the cluster solution below the critical point
y_root = brentq(lambda y: mismatch(0.6, y), 0.05, 8)
assert abs(y_root - 6 * np.arctanh(np.tanh(1 / 2.4) * np.tanh(y_root / 2))) < 1e-8


# ---------- exact: lattice-gas strips, periodic across the width ----------
def strip_logs(width, T, J2=0.0, twisted=False):
    """Logs of the two largest transfer-matrix eigenvalues, largest first.
    A twisted strip has one reversed bond per row, which forces a boundary."""
    n = occupations(width)
    right = np.roll(n, -1, 1)
    row = (n * right).sum(1) - 2 * (1 + J2) * n.sum(1)
    if twisted:
        row -= (2 * n[:, -1] - 1) * (2 * n[:, 0] - 1) / 2
    between = n @ n.T + J2 * (n @ right.T + right @ n.T)
    matrix = np.exp((between + (row[:, None] + row[None, :]) / 2) / T)
    size = len(n)
    top = eigh(matrix, eigvals_only=True, subset_by_index=[size - 2, size - 1])
    return np.log(top[::-1])


def dual(K):
    return -0.5 * np.log(np.tanh(K))


def fermion_logs(width, K):
    """Free-fermion values: even top, odd top, and top of the twisted strip."""
    def energy(q):
        return np.arccosh(np.cosh(2 * K) / np.tanh(2 * K) - np.cos(q))
    half = np.pi * (2 * np.arange(width) + 1) / width
    whole = 2 * np.pi * np.arange(1, width) / width
    base = width / 2 * np.log(2 * np.sinh(2 * K)) - 2 * K * width
    rest = base + energy(whole).sum() / 2
    return base + energy(half).sum() / 2, rest + K - dual(K), rest + dual(K) - K


for width in (5, 6):
    for K in (0.3, 0.42, 0.6):
        even, odd, twist = fermion_logs(width, K)
        first, second = strip_logs(width, 1 / (4 * K))
        assert abs(first - even) < 1e-8 and abs(second - odd) < 1e-8
        assert abs(strip_logs(width, 1 / (4 * K), twisted=True)[0] - twist) < 1e-8

# inverse correlation length above, boundary tension below the critical point
first, second = strip_logs(9, 1 / (4 * 0.25))
assert abs(first - second - 2 * (dual(0.25) - 0.25)) < 1e-3
tension_strip = (strip_logs(9, 1 / (4 * 0.7))[0]
                 - strip_logs(9, 1 / (4 * 0.7), twisted=True)[0])
assert abs(tension_strip - 2 * (0.7 - dual(0.7))) < 1e-3
# no boundary tension on the high-temperature side
assert abs(strip_logs(9, 1.0)[0] - strip_logs(9, 1.0, twisted=True)[0]) < 1e-3


def gap_crossing(T, J2, width):
    """Zero where width/(correlation length) agrees for two adjacent widths."""
    scaled = []
    for w in (width, width + 1):
        first, second = strip_logs(w, T, J2)
        scaled.append(w * (first - second))
    return scaled[1] - scaled[0]


def strip_critical(J2, width):
    return brentq(lambda T: gap_crossing(T, J2, width), 0.45, 0.95, xtol=1e-9)


def extrapolate(value6, value8):
    """Remove an error falling as the inverse cube of the mean strip width."""
    ratio = (8.5 / 6.5)**3
    return (ratio * value8 - value6) / (ratio - 1)


strip6, strip8 = strip_critical(0, 6), strip_critical(0, 8)
strip_limit = extrapolate(strip6, strip8)
assert abs(strip8 - T_EXACT) < abs(strip6 - T_EXACT) < 4e-3
assert abs(strip_limit - T_EXACT) < 3e-4

# pair occupancy at each theory's own critical point
step = 1e-4
slope = (strip_logs(6, 1 / (1 / T_EXACT + step))[0]
         - strip_logs(6, 1 / (1 / T_EXACT - step))[0]) / (2 * step * 6)
pair_exact = (1 + slope) / 2
pair_bethe = cluster_averages(T_BETHE, 0)[2]
pair_mean = -product_energy_entropy(0.5)[0] / 2
assert abs(pair_exact - (1 + 1 / np.sqrt(2)) / 4) < 1e-6
assert abs(pair_bethe - 1 / 3) < 1e-10 and abs(pair_mean - 1 / 4) < 1e-10

# ---------- worked example: rough parameters of an oxide resistive memory ----------
J_eV, spacing_nm, use_K, cold_K = 0.05, 0.30, 358.15, 300.0
region_nm, permittivity, barrier_eV, attempt_Hz = 10.0, 25.0, 1.0, 1e13
k_eV = const.k / const.e
to_kelvin = J_eV / k_eV
T_use = use_K / to_kelvin
assert T_EXACT < T_use < T_BETHE < T_MEAN


def mean_free_energy(density):
    energy, entropy = product_energy_entropy(density)
    return energy - T_use * entropy + 2 * density


rich_mean = minimize_scalar(mean_free_energy, bounds=(0.55, 0.999), method="bounded",
                            options={"xatol": 1e-9}).x
assert abs(2 * rich_mean - 1 - np.tanh((2 * rich_mean - 1) / T_use)) < 1e-5
rich_bethe = cluster_averages(T_use, brentq(lambda y: mismatch(T_use, y), 0.05, 8))[1]

K_use, K_cold = 1 / (4 * T_use), J_eV / (4 * k_eV * cold_K)
length_sites = 1 / (2 * (dual(K_use) - K_use))
tension_kT = 2 * (K_cold - dual(K_cold))
assert length_sites > 0 and tension_kT > 0

diag6, diag8 = strip_critical(0.1, 6), strip_critical(0.1, 8)
diag_limit = extrapolate(diag6, diag8)
need6, need8 = [brentq(lambda j: gap_crossing(T_use, j, w), 0, 0.3, xtol=1e-9)
                for w in (6, 8)]
need_limit = extrapolate(need6, need8)
assert diag_limit > T_EXACT and 0 < need_limit < 0.3

coulomb_eV = const.e / (4 * np.pi * const.epsilon_0 * permittivity * spacing_nm * 1e-9)
cubic_bethe = 1 / (2 * np.log(6 / 4))
hop_use, hop_cold = [np.exp(barrier_eV / (k_eV * T)) / attempt_Hz for T in (use_K, cold_K)]

print("CRITICAL kT/J (dimensionless)")
print(f"mean field: formula {T_MEAN:.4f}, state sum {mean_numeric:.4f}")
print(f"Bethe: formula {T_BETHE:.4f}, five-site cluster {bethe_numeric:.4f}")
print(f"exact: formula {T_EXACT:.4f}, strips extrapolated {strip_limit:.4f}")
print(f"strip crossings, widths 6/7: {strip6:.5f}, widths 8/9: {strip8:.5f}")
print(f"excess over exact: mean field {100*(T_MEAN/T_EXACT-1):.1f} %, "
      f"Bethe {100*(T_BETHE/T_EXACT-1):.1f} %")
print(f"critical K: mean {1/(4*T_MEAN):.4f}, Bethe {1/(4*T_BETHE):.4f}, "
      f"exact {1/(4*T_EXACT):.4f}")
print("PAIR OCCUPANCY <n n'> at own critical point (dimensionless)")
print(f"mean {pair_mean:.4f}, Bethe {pair_bethe:.4f}, exact {pair_exact:.4f}")
print("EXAMPLE INPUTS (rough)")
print(f"pair attraction J: {J_eV:.3f} eV; site spacing: {spacing_nm:.2f} nm")
print(f"use temperature: {use_K:.2f} K; cooler temperature: {cold_K:.0f} K")
print(f"region size: {region_nm:.0f} nm; relative permittivity: {permittivity:.0f}")
print(f"hop barrier: {barrier_eV:.1f} eV; attempt rate, all directions together: {attempt_Hz:.0e} 1/s")
print("EXAMPLE RESULTS")
print(f"J/k: {to_kelvin:.1f} K; kT/J at use: {T_use:.4f}")
print(f"critical temperature, mean field: {T_MEAN*to_kelvin:.0f} K")
print(f"critical temperature, Bethe: {T_BETHE*to_kelvin:.0f} K")
print(f"critical temperature, exact: {T_EXACT*to_kelvin:.0f} K")
print(f"wrongly predicted coexisting densities at use, mean field: {1-rich_mean:.3f} and {rich_mean:.3f}")
print(f"wrongly predicted coexisting densities at use, Bethe: {1-rich_bethe:.3f} and {rich_bethe:.3f}")
print(f"K and K* at use: {K_use:.4f} and {dual(K_use):.4f}")
print(f"exact correlation length at use: {length_sites:.2f} sites = "
      f"{length_sites*spacing_nm:.2f} nm")
print(f"K and K* at cooler temperature: {K_cold:.4f} and {dual(K_cold):.4f}")
print(f"boundary tension there: {tension_kT:.4f} kT per site = "
      f"{tension_kT*k_eV*cold_K/spacing_nm:.4f} eV/nm")
print("NEGLECTED EFFECTS")
print(f"J that puts exact critical point at use: {k_eV*use_K/T_EXACT:.4f} eV")
print(f"diagonal attraction 0.1 J: critical kT/J {diag_limit:.4f} = "
      f"{diag_limit*to_kelvin:.0f} K")
print(f"  shift of kT/J from widths 6/7 to 8/9: {diag8-diag6:.5f}")
print(f"diagonal attraction for separation at use: {need_limit:.4f} J")
print(f"  shift from widths 6/7 to 8/9: {need8-need6:.5f} J")
print(f"Coulomb repulsion at one spacing, charges +1: {coulomb_eV:.3f} eV = "
      f"{coulomb_eV/J_eV:.1f} J")
print(f"Coulomb repulsion at one spacing, charges +2: {4*coulomb_eV:.3f} eV")
print(f"simple cubic, Bethe estimate: kT/J {cubic_bethe:.4f} = "
      f"{cubic_bethe*to_kelvin:.0f} K")
print(f"region size / correlation length at use: "
      f"{region_nm/(length_sites*spacing_nm):.1f}")
print(f"mean time per hop, isolated vacancy: {hop_use:.1f} s at use, {hop_cold:.0f} s at cooler temperature")
print(f"isolated vacancy, hop time x (length in sites)^2 at use: {hop_use*length_sites**2:.0f} s")
print("checks complete")
```

Printed output:

```
CRITICAL kT/J (dimensionless)
mean field: formula 1.0000, state sum 1.0000
Bethe: formula 0.7213, five-site cluster 0.7213
exact: formula 0.5673, strips extrapolated 0.5672
strip crossings, widths 6/7: 0.56907, widths 8/9: 0.56803
excess over exact: mean field 76.3 %, Bethe 27.2 %
critical K: mean 0.2500, Bethe 0.3466, exact 0.4407
PAIR OCCUPANCY <n n'> at own critical point (dimensionless)
mean 0.2500, Bethe 0.3333, exact 0.4268
EXAMPLE INPUTS (rough)
pair attraction J: 0.050 eV; site spacing: 0.30 nm
use temperature: 358.15 K; cooler temperature: 300 K
region size: 10 nm; relative permittivity: 25
hop barrier: 1.0 eV; attempt rate, all directions together: 1e+13 1/s
EXAMPLE RESULTS
J/k: 580.2 K; kT/J at use: 0.6173
critical temperature, mean field: 580 K
critical temperature, Bethe: 419 K
critical temperature, exact: 329 K
wrongly predicted coexisting densities at use, mean field: 0.052 and 0.948
wrongly predicted coexisting densities at use, Bethe: 0.122 and 0.878
K and K* at use: 0.4050 and 0.4783
exact correlation length at use: 6.83 sites = 2.05 nm
K and K* at cooler temperature: 0.4835 and 0.4003
boundary tension there: 0.1664 kT per site = 0.0143 eV/nm
NEGLECTED EFFECTS
J that puts exact critical point at use: 0.0544 eV
diagonal attraction 0.1 J: critical kT/J 0.6466 = 375 K
  shift of kT/J from widths 6/7 to 8/9: -0.00061
diagonal attraction for separation at use: 0.0628 J
  shift from widths 6/7 to 8/9: 0.00097 J
Coulomb repulsion at one spacing, charges +1: 0.192 eV = 3.8 J
Coulomb repulsion at one spacing, charges +2: 0.768 eV
simple cubic, Bethe estimate: kT/J 1.2332 = 716 K
region size / correlation length at use: 4.9
mean time per hop, isolated vacancy: 11.8 s at use, 6299 s at cooler temperature
isolated vacancy, hop time x (length in sites)^2 at use: 550 s
checks complete
```
